# Special thermal displacement with alternating branch signs: errors against supercell size: a numerical check

```python
"""
Special thermal displacement of a diatomic ring with N cells.

Result under test: give the two phonon branches at wavevector q_k the
amplitudes c_k*sigma_1 and (-1)^k*c_k*sigma_2. In the electronic density of
states per cell, the linear error then falls as N^(-1/2) and the cross-branch
error as 1/N. With equal branch signs the cross error tends to a constant.
The common signs c_k (Rudin-Shapiro) keep all bond stretches bounded.

Symbols (Hartree atomic units, hbar = 1):
 MASS: atomic masses; K1, K2: springs; T1, T2HOP: hoppings; SITE: site energy
 ALPHA: change of hopping per stretch; ETA: Lorentzian half-width
 TEMP: thermal energy; sigma: thermal root-mean-square mode amplitude
 shift: second-order thermal change; cross: response to a product of branches
"""
import numpy as np
from scipy import constants

MASS = np.array([20000.0, 60000.0])
K1, K2 = 0.12, 0.06
T1, T2HOP, SITE = 0.10, 0.06, 0.02
ALPHA, ETA = 0.02, 0.02
KELVIN = 300.0
HARTREE_J = constants.physical_constants["Hartree energy"][0]
TEMP = constants.k * KELVIN / HARTREE_J
ENERGY = np.linspace(-0.22, 0.22, 23)


def peak(values):
    return float(np.max(np.abs(values)))


def thermal_sigma(omega):
    safe = np.maximum(omega, 1e-8)
    value = np.sqrt(1 / (2 * safe * np.tanh(safe / (2 * TEMP))))
    return np.where(omega > 1e-8, value, 0.0)  # rigid translation left out


def phonons(q):
    """Frequencies, smooth-gauge eigenvectors [q, atom, branch], sigma."""
    q = np.atleast_1d(q)
    dyn = np.zeros((len(q), 2, 2), complex)
    dyn[:, 0, 0] = (K1 + K2) / MASS[0]
    dyn[:, 1, 1] = (K1 + K2) / MASS[1]
    dyn[:, 0, 1] = -(K1 + K2 * np.exp(-1j * q)) / np.sqrt(MASS.prod())
    dyn[:, 1, 0] = dyn[:, 0, 1].conj()
    squared, vec = np.linalg.eigh(dyn)
    vec = vec * (vec[:, :1, :].conj() / np.abs(vec[:, :1, :]))
    omega = np.sqrt(np.abs(squared))
    return omega, vec, thermal_sigma(omega)


def rudin_shapiro(length):
    return np.array([(-1.0) ** bin(m & (m >> 1)).count("1")
                     for m in range(length)])


def special(cells, alternate=True, shapiro=True):
    """Real atomic displacements [cell, atom]."""
    half = (cells - 1) // 2
    k = np.arange(1, half + 1)
    _, vec, sigma = phonons(2 * np.pi * np.arange(half + 1) / cells)
    common = rudin_shapiro(half) if shapiro else np.ones(half)
    relative = (-1.0) ** k if alternate else np.ones(half)
    signs = np.ones((half + 1, 2))
    signs[1:, 0] = common
    signs[1:, 1] = common * relative
    wave = np.einsum("qaj,qj->qa", vec, signs * sigma) / np.sqrt(MASS)
    full = np.zeros((cells, 2), complex)
    full[:half + 1] = wave
    full[cells - k] = wave[1:].conj()
    return np.sqrt(cells) * np.fft.ifft(full, axis=0).real


def stretches(u):
    return np.stack([u[:, 1] - u[:, 0],
                     np.roll(u[:, 0], -1) - u[:, 1]], axis=1)


def hamiltonian(u):
    cells = len(u)
    y = stretches(u)
    a = 2 * np.arange(cells)
    b = a + 1
    nxt = (a + 2) % (2 * cells)
    h = np.zeros((2 * cells, 2 * cells))
    h[a, a], h[b, b] = SITE, -SITE
    h[a, b] = h[b, a] = -T1 + ALPHA * y[:, 0]
    h[b, nxt] = h[nxt, b] = -T2HOP + ALPHA * y[:, 1]
    return h


def spectrum(u):
    """Broadened density of states per cell from supercell levels."""
    levels = np.linalg.eigvalsh(hamiltonian(u))
    gap = ENERGY[:, None] - levels
    return np.sum(ETA / np.pi / (gap**2 + ETA**2), axis=1) / len(u)


def paired(u):
    return (spectrum(u) + spectrum(-u)) / 2


def green(k):
    """Bloch resolvent [energy, k, site, site]."""
    z = (ENERGY + 1j * ETA)[:, None]
    hop = -(T1 + T2HOP * np.exp(-1j * k))
    den = z**2 - SITE**2 - np.abs(hop)**2
    g = np.empty(den.shape + (2, 2), complex)
    g[..., 0, 0], g[..., 1, 1] = (z + SITE) / den, (z - SITE) / den
    g[..., 0, 1], g[..., 1, 0] = hop / den, hop.conj() / den
    return g


def vertex(q, k, vec, amplitude):
    """Electron scattering k -> k+q by one phonon wave."""
    ua, ub = (vec @ amplitude) / np.sqrt(MASS)
    y1, y2 = ub - ua, np.exp(1j * q) * ua - ub
    v = np.zeros((len(k), 2, 2), complex)
    v[:, 0, 1] = ALPHA * (y1 + y2 * np.exp(-1j * (k + q)))
    v[:, 1, 0] = ALPHA * (y1 + y2 * np.exp(1j * k))
    return v


def branch_response(q, k, g_squared):
    """Diagonal and cross second-order response of the waves q and -q."""
    _, vec, sigma = phonons(q)
    g_shifted = green(k + q)
    result = []
    for sign in (1, -1):
        v = vertex(q, k, vec[0], sigma[0] * np.array([1, sign]))
        loop = v.conj().transpose(0, 2, 1) @ g_shifted @ v
        trace = np.einsum("ekab,ekba->e", g_squared, loop) / len(k)
        result.append(-2 / np.pi * trace.imag)
    return (result[0] + result[1]) / 2, (result[0] - result[1]) / 2


def bloch_theory(cells):
    """Linear term, thermal shift and cross response F[k, energy]."""
    k = 2 * np.pi * np.arange(cells) / cells
    g = green(k)
    g2 = g @ g
    _, vec, sigma = phonons(0.0)
    v = vertex(0.0, k, vec[0], sigma[0])
    first = np.einsum("ekab,kba->e", g2, v) / cells
    linear = -first.imag / np.pi / np.sqrt(cells)
    shift = branch_response(0.0, k, g2)[0] / 2
    cross = []
    for q in k[1:(cells + 1) // 2]:
        diagonal, mixed = branch_response(q, k, g2)
        shift = shift + diagonal
        cross.append(mixed)
    return linear, shift / cells, np.array(cross)


def real_modes(cells):
    """Real-space normal modes scaled by sigma, and their frequencies."""
    unit = np.eye(2 * cells).reshape(2 * cells, cells, 2)
    bond = np.array([stretches(x).ravel() for x in unit]).T
    force = bond.T @ (np.tile([K1, K2], cells)[:, None] * bond)
    root = np.sqrt(np.tile(MASS, cells))
    squared, vec = np.linalg.eigh(force / np.outer(root, root))
    omega = np.sqrt(squared[1:])
    pattern = (vec[:, 1:] / root[:, None] * thermal_sigma(omega)).T
    return pattern.reshape(-1, cells, 2), omega


def small_step(u, step=0.005):
    """Linear and quadratic spectral changes from diagonalization."""
    plus, minus = spectrum(step * u), spectrum(-step * u)
    zero = spectrum(0 * u)
    return ((plus - minus) / (2 * step),
            (plus + minus - 2 * zero) / (2 * step**2))


# Oscillator variance from the level sum
omega_test = 0.003
level = np.arange(400)
weight = np.exp(-level * omega_test / TEMP)
weight /= weight.sum()
variance = np.sum(weight * (level + 0.5)) / omega_test
assert abs(variance / thermal_sigma(omega_test)**2 - 1) < 1e-10

# Thermal shift from separate displacement of every real-space mode
modes17, _ = real_modes(17)
mode_shift = sum(small_step(x, 0.02)[1] for x in modes17)
shift17 = bloch_theory(17)[1]
assert peak(mode_shift - shift17) < 1e-5 * peak(shift17)

print("temperature: %.0f K = %.6f Ha" % (KELVIN, TEMP))
print("masses A, B: %.0f, %.0f electron masses" % tuple(MASS))
print("springs K1, K2: %.2f, %.2f Ha/bohr^2" % (K1, K2))
print("hoppings t1, t2: %.2f, %.2f Ha" % (T1, T2HOP))
print("site energy, half-width: %.2f, %.2f Ha" % (SITE, ETA))
print("hopping slope alpha: %.2f Ha/bohr" % ALPHA)
print("energy grid: %.2f to %.2f Ha, %d points"
      % (ENERGY[0], ENERGY[-1], len(ENERGY)))
freq, _, sig = phonons(np.array([0.0, np.pi]))
print("optical frequency at q=0: %.6f Ha" % freq[0, 1])
print("frequencies at q=pi: %.6f, %.6f Ha" % tuple(freq[1]))
print("sigma at q=pi: %.3f, %.3f (atomic units)" % tuple(sig[1]))
print("Errors: largest magnitude on grid, states/Ha per cell")
print("N, linear, cross alternating, cross equal signs")

sizes = [17, 33, 65, 129, 257]
theory, linear_peaks, alternating_peaks, equal_peaks = {}, [], [], []
for cells in sizes:
    linear, shift, cross = theory[cells] = bloch_theory(cells)
    sign = (-1.0) ** np.arange(1, len(cross) + 1)
    alternating = sign @ cross / cells
    equal = cross.sum(axis=0) / cells
    first, second = small_step(special(cells))
    second_equal = small_step(special(cells, alternate=False))[1]
    tolerance = 1e-5 * peak(shift)  # finite-step and rounding error
    assert peak(first - linear) < 1e-4 * peak(linear)
    assert peak(second - shift - alternating) < tolerance
    assert peak(second_equal - shift - equal) < tolerance
    variation = np.abs(np.diff(cross, axis=0)).sum(axis=0)
    assert np.all(np.abs(second - shift) <= variation / cells + tolerance)
    linear_peaks.append(peak(first))
    alternating_peaks.append(peak(second - shift))
    equal_peaks.append(peak(second_equal - shift))
    print("%4d  %.6f  %.7f  %.6f" % (cells, linear_peaks[-1],
                                     alternating_peaks[-1], equal_peaks[-1]))

# Scaling with size, and the endpoint law of the alternating sum
scaled = np.array(linear_peaks) * np.sqrt(sizes)
assert abs(scaled[-1] / scaled[2] - 1) < 0.01
assert abs(equal_peaks[-1] / equal_peaks[2] - 1) < 0.1
assert alternating_peaks[-1] < 0.1 * equal_peaks[-1]
largest = sizes[-1]
kgrid = 2 * np.pi * np.arange(largest) / largest
gg = green(kgrid) @ green(kgrid)
f_pi = branch_response(np.pi, kgrid, gg)[1]
f_zero = branch_response(1e-3, kgrid, gg)[1]
f_half = branch_response(np.pi / largest, kgrid, gg)[1]
cross = theory[largest][2]
sign = (-1.0) ** np.arange(1, len(cross) + 1)
assert peak(sign @ cross - (f_pi - f_half) / 2) < 0.01 * peak(cross)
print("linear error * sqrt(N), N=257: %.5f states/Ha" % scaled[-1])
print("cross error * N, N=257: %.5f states/Ha"
      % (alternating_peaks[-1] * largest))
print("its predicted limit: %.5f states/Ha" % peak((f_pi - f_zero) / 2))
print("max |F(0+)|, max |F(pi)|: %.6f, %.6f states/Ha"
      % (peak(f_zero), peak(f_pi)))
print("thermal shift, largest on grid, N=257: %.5f states/Ha"
      % peak(theory[largest][1]))

# Common signs do not alter the first two orders
first_a, second_a = small_step(special(33))
first_b, second_b = small_step(special(33, shapiro=False))
assert peak(first_a - first_b) < 1e-3 * peak(first_a)
assert peak(second_a - second_b) < 1e-4 * peak(second_a)

# Uniform partial-sum bound and bounded stretches
angle = np.linspace(0, 2 * np.pi, 1025)
index = np.arange(256)
partial = np.cumsum(rudin_shapiro(256)[:, None]
                    * np.exp(1j * np.outer(index, angle)), axis=0)
ratio = np.abs(partial).max(axis=1) / np.sqrt(index + 1)
sum_constant = 2 / (np.sqrt(2) - 1)
assert ratio.max() < sum_constant
print("partial sum / sqrt(length): %.3f, bound %.3f"
      % (ratio.max(), sum_constant))
print("N, largest stretch (bohr): with c_k, with c_k=1, bound")
plain_sizes = []
for cells in (129, 513, 2049):
    half = (cells - 1) // 2
    q = 2 * np.pi * np.arange(half + 1) / cells
    _, vec, sigma = phonons(q)
    wave = vec * sigma[:, None, :] / np.sqrt(MASS)[None, :, None]
    bond = np.stack([wave[:, 1] - wave[:, 0],
                     np.exp(1j * q)[:, None] * wave[:, 0] - wave[:, 1]], 1)
    size = (np.abs(bond[-1])
            + np.abs(np.diff(bond[1:], axis=0)).sum(axis=0)).sum(axis=1)
    bound = np.max(2 * sum_constant * np.sqrt(half / cells) * size
                   + np.abs(bond[0]).sum(axis=1) / np.sqrt(cells))
    spread = peak(stretches(special(cells)))
    plain = peak(stretches(special(cells, shapiro=False)))
    plain_sizes.append(plain)
    assert spread < bound
    print("%5d  %.4f  %.4f  %.4f" % (cells, spread, plain, bound))
assert plain_sizes[-1] / plain_sizes[0] > 3.5
assert spread < 0.5 * plain_sizes[-1]

# Full thermal average by sampling the harmonic distribution
cells = 65
modes, omega = real_modes(cells)
u = special(cells)
energy_special = np.sum(np.array([K1, K2]) * stretches(u)**2) / 2
energy_thermal = np.sum(omega / 2 * (0.5 + 1 / np.expm1(omega / TEMP)))
assert abs(energy_special / energy_thermal - 1) < 1e-9
rng = np.random.default_rng(7)
samples = np.array([paired(np.tensordot(rng.normal(size=len(modes)),
                                        modes, axes=1))
                    for _ in range(800)])
average = samples.mean(axis=0)
error_bar = samples.std(axis=0, ddof=1) / np.sqrt(len(samples))
zero = spectrum(0 * u)
_, shift, cross = theory[cells]
sign = (-1.0) ** np.arange(1, len(cross) + 1)
special_pair = paired(u)
equal_pair = paired(special(cells, alternate=False))
remainder = special_pair - zero - shift - sign @ cross / cells
v = hamiltonian(u) - hamiltonian(0 * u)
special_bound = np.sum((v @ v)**2) / (np.pi * cells * ETA**5)
stretch_variance = max(np.sum(np.array([stretches(x) for x in modes])**2,
                              axis=0).ravel())
thermal_bound = 36 * ALPHA**4 * stretch_variance**2 / (np.pi * ETA**5)
assert peak(remainder) < special_bound
assert np.all(np.abs(average - zero - shift) < thermal_bound + 5 * error_bar)
assert peak(special_pair - average) < 0.5 * peak(equal_pair - average)
print("N=65 potential energy, S and thermal: %.6f, %.6f Ha"
      % (energy_special, energy_thermal))
print("N=65 largest rms stretch: %.4f bohr" % np.sqrt(stretch_variance))
print("N=65 sampled pairs: %d, largest standard error %.6f states/Ha"
      % (len(samples), error_bar.max()))
print("N=65 largest thermal change on grid: %.5f states/Ha" % peak(average - zero))
print("N=65 error of pair, alternating: %.5f states/Ha"
      % peak(special_pair - average))
print("N=65 error of pair, equal signs: %.5f states/Ha"
      % peak(equal_pair - average))
print("N=65 higher orders of S: %.5f, bound %.4f states/Ha"
      % (peak(remainder), special_bound))
print("N=65 higher orders, thermal (with sampling noise): %.5f, bound %.4f states/Ha"
      % (peak(average - zero - shift), thermal_bound))
spot = int(np.argmax(np.abs(average - zero)))
hartree_ev = HARTREE_J / constants.e
print("At E = %.2f Ha, N=65, states/Ha per cell:" % ENERGY[spot])
print("  static %.5f, sampled %.5f +- %.5f"
      % (zero[spot], average[spot], error_bar[spot]))
print("  special pair %.5f, equal-sign pair %.5f"
      % (special_pair[spot], equal_pair[spot]))
print("  special pair %.6f states/eV" % (special_pair[spot] / hartree_ev))

# A pulse spoils the full spectrum although the second order is unchanged
_, shift, cross = theory[largest]
sign = (-1.0) ** np.arange(1, len(cross) + 1)
second_order = (spectrum(np.zeros((largest, 2))) + shift
                + sign @ cross / largest)
rest_spread = peak(paired(special(largest)) - second_order)
rest_plain = peak(paired(special(largest, shapiro=False)) - second_order)
assert rest_plain > rest_spread
print("N=257 higher orders, with c_k: %.5f states/Ha" % rest_spread)
print("N=257 higher orders, c_k=1: %.5f states/Ha" % rest_plain)
print("no test failed")
```

Output:

```
temperature: 300 K = 0.000950 Ha
masses A, B: 20000, 60000 electron masses
springs K1, K2: 0.12, 0.06 Ha/bohr^2
hoppings t1, t2: 0.10, 0.06 Ha
site energy, half-width: 0.02, 0.02 Ha
hopping slope alpha: 0.02 Ha/bohr
energy grid: -0.22 to 0.22 Ha, 23 points
optical frequency at q=0: 0.003464 Ha
frequencies at q=pi: 0.001592, 0.003076 Ha
sigma at q=pi: 21.413, 13.259 (atomic units)
Errors: largest magnitude on grid, states/Ha per cell
N, linear, cross alternating, cross equal signs
  17  0.077640  0.0017279  0.014579
  33  0.055781  0.0007951  0.014533
  65  0.039745  0.0003965  0.014535
 129  0.028213  0.0001987  0.014536
 257  0.019988  0.0000996  0.014536
linear error * sqrt(N), N=257: 0.32044 states/Ha
cross error * N, N=257: 0.02559 states/Ha
its predicted limit: 0.02556 states/Ha
max |F(0+)|, max |F(pi)|: 0.000041, 0.051117 states/Ha
thermal shift, largest on grid, N=257: 0.02208 states/Ha
partial sum / sqrt(length): 2.371, bound 4.828
N, largest stretch (bohr): with c_k, with c_k=1, bound
  129  0.3309  0.9850  4.5388
  513  0.3469  1.9543  4.6066
 2049  0.3530  3.9007  4.6226
N=65 potential energy, S and thermal: 0.090551, 0.090551 Ha
N=65 largest rms stretch: 0.1441 bohr
N=65 sampled pairs: 800, largest standard error 0.000221 states/Ha
N=65 largest thermal change on grid: 0.02178 states/Ha
N=65 error of pair, alternating: 0.00042 states/Ha
N=65 error of pair, equal signs: 0.01456 states/Ha
N=65 higher orders of S: 0.00019, bound 0.0642 states/Ha
N=65 higher orders, thermal (with sampling noise): 0.00045, bound 0.2469 states/Ha
At E = -0.18 Ha, N=65, states/Ha per cell:
  static 2.91954, sampled 2.94132 +- 0.00013
  special pair 2.94138, equal-sign pair 2.94753
  special pair 0.108094 states/eV
N=257 higher orders, with c_k: 0.00022 states/Ha
N=257 higher orders, c_k=1: 0.00578 states/Ha
no test failed
```
